\section{Softening law for a fold in a floating film}

\subsection{Result and conventions}

A carrier film that holds a two-dimensional semiconductor channel floats on a liquid bath during layer transfer. In the model treated here, the film with its channel is a single inextensible sheet of bending stiffness $D$, infinitely long and uniform across its width. The liquid has specific weight $K$, and its free level is the height $h=0$. A uniform gas pressure acts from above, and the weight of the film is set to zero. All forces and energies are taken per unit width. Compression pushes the ends together by $\Delta$ and produces one localized fold, flat at both ends. The net compressive force at infinity, interfacial tensions included, is $F$. Until the film touches itself,
\begin{equation}
F=\sqrt{DK}\left[2-\frac{1}{16}\left(\frac{\Delta}{a}\right)^2\right],\qquad a=\left(\frac{D}{K}\right)^{1/4}.
\label{eq:law}
\end{equation}

Lengths are measured in $a$, forces in $\sqrt{DK}$ and energies in $a\sqrt{DK}$. Put $P=F/\sqrt{DK}$ and $\ell=\Delta/a$. The arclength is $s$, the tangent makes the counterclockwise angle $\phi(s)$ with the horizontal, and a prime is $d/ds$. Height is positive upward, and $q=\phi'$ is the curvature. Then
\begin{equation}
h'=\sin\phi,\qquad \ell=\int_{-\infty}^{\infty}(1-\cos\phi)\,ds .
\label{eq:geometry}
\end{equation}
The quantities $\phi$, $h$ and the derivatives of $\phi$ vanish at both ends. In scaled form the claim is $P=2-\ell^2/16$.

\subsection{First derivation: energy and explicit shape}

\paragraph{Stationary energy.} Bending and the displaced liquid contribute
\begin{equation}
U=\int_{-\infty}^{\infty}\left(\tfrac12\phi'^2+\tfrac12h^2\cos\phi\right)ds .
\label{eq:energy}
\end{equation}
Interfacial energies proportional to film area are constant, because the film is inextensible. Equilibrium makes $U$ stationary at fixed $\ell$. With a multiplier $P$ for $\ell$ and a multiplier $Q(s)$ for $h'=\sin\phi$, the integrand to be made stationary is
\begin{equation}
\mathcal L=\tfrac12\phi'^2+\tfrac12h^2\cos\phi-P(1-\cos\phi)+Q(h'-\sin\phi).
\end{equation}
Between neighbouring equilibria $dU=P\,d\ell$, so $P$ is the scaled end force. Variation of $\phi$ and $h$ gives
\begin{equation}
q'=-\left(P+\tfrac12h^2\right)\sin\phi-Q\cos\phi,\qquad Q'=h\cos\phi .
\label{eq:EL}
\end{equation}
Since $\mathcal L$ has no explicit dependence on $s$, the quantity $\phi'\,\partial\mathcal L/\partial\phi'+h'\,\partial\mathcal L/\partial h'-\mathcal L$ is constant. It vanishes at infinity, which gives
\begin{equation}
\left(P+\tfrac12h^2\right)\cos\phi-Q\sin\phi=P+\tfrac12q^2 .
\label{eq:first}
\end{equation}
Differentiate the first equation in \eqref{eq:EL}. The terms with $h'$ and $Q'$ add to $-h(\sin^2\phi+\cos^2\phi)=-h$, and the remaining terms are $-q$ times the left side of \eqref{eq:first}. Hence
\begin{equation}
q''+\tfrac12q^3+Pq+h=0 .
\label{eq:shape}
\end{equation}

\paragraph{Shape.} Choose $0<\kappa<1$, $k=\sqrt{1-\kappa^2}$ and $P=2(k^2-\kappa^2)=2-4\kappa^2$. For any constant phase $\theta$ let
\begin{equation}
\phi=4\arctan\frac gf,\qquad f=k\cosh\kappa s,\qquad g=\kappa\sin(ks+\theta).
\label{eq:profile}
\end{equation}
The two functions obey
\begin{equation}
f''=\kappa^2f,\quad g''=-k^2g,\quad f'^2=\kappa^2(f^2-k^2),\quad g'^2=k^2(\kappa^2-g^2).
\label{eq:fg}
\end{equation}
Define $r=f^2+g^2$ and $n=fg'-f'g$. Then $q=4n/r$, and $k^2+\kappa^2=1$ gives $n'=-fg$. The height belonging to this profile is
\begin{equation}
h=\frac{4n''}{r}=-\frac{4(fg)'}{r}.
\label{eq:height}
\end{equation}
To prove this, use \eqref{eq:fg} in
\begin{align}
n'''r-n''r'&=(k^2-\kappa^2)fg\,r+2fg\,(f'^2+g'^2)\nonumber\\
&=fg\left[(k^2-\kappa^2)(f^2+g^2)+2\kappa^2f^2-2k^2g^2\right]\nonumber\\
&=fg(f^2-g^2).
\end{align}
Thus $h'=4fg(f^2-g^2)/r^2$. This is $\sin\phi$ by the multiple-angle formula, and $h$ vanishes at both ends.

For the equilibrium equation, \eqref{eq:fg} gives $r''=4(\kappa^2f^2-k^2g^2)$ and $f'^2+g'^2=r''/4$. The identity $(ff'+gg')^2+(fg'-f'g)^2=r(f'^2+g'^2)$ then becomes $rr''-r'^2=4n^2$, so that $q^2=4(rr''-r'^2)/r^2$. With this expression for $q^2$, the cubic term cancels the part of $q''$ that contains $r'^2$:
\begin{equation}
q''+\tfrac12q^3=\frac{4}{r^2}\left(n''r-2n'r'+nr''\right).
\end{equation}
Adding $Pq+h$ turns the left side of \eqref{eq:shape} into
\begin{equation}
\frac4{r^2}\left[2(n''r-n'r')+nr''+Pnr\right].
\end{equation}
Direct expansion gives $n''r-n'r'=-n(f^2-g^2)$. The bracket is therefore
\begin{equation}
n\left[-2(f^2-g^2)+4(\kappa^2f^2-k^2g^2)+2(k^2-\kappa^2)(f^2+g^2)\right].
\end{equation}
The coefficient of $f^2$ inside is $-2+2(k^2+\kappa^2)=0$, and that of $g^2$ is $2-2(k^2+\kappa^2)=0$. The profile is an equilibrium.

\paragraph{Shortening.} From \eqref{eq:profile}, $1-\cos\phi=8f^2g^2/r^2$. This is a total derivative:
\begin{equation}
1-\cos\phi=\frac{d}{ds}\,\frac{4(ff'-gg')}{r}.
\label{eq:total}
\end{equation}
Indeed, $(ff'-gg')'=2(\kappa^2f^2+k^2g^2-k^2\kappa^2)$ and $(ff'-gg')r'=2(f^2f'^2-g^2g'^2)$, so \eqref{eq:fg} yields
\begin{equation}
(ff'-gg')'r-(ff'-gg')r'=2(k^2+\kappa^2)f^2g^2=2f^2g^2 .
\end{equation}
At the two ends $f$ grows while $g$ stays bounded, and $f'/f\to\pm\kappa$. The function under the derivative in \eqref{eq:total} runs from $-4\kappa$ to $4\kappa$. Therefore
\begin{equation}
\ell=8\kappa,\qquad P=2-4\kappa^2=2-\frac{\ell^2}{16},
\end{equation}
which is \eqref{eq:law}. The phase $\theta$ has dropped out, so mirror-symmetric and antisymmetric folds carry the same force. Since $U$ tends to zero with $\ell$, integration of $dU=P\,d\ell$ gives $U=2\ell-\ell^3/48$.

\subsection{Second derivation: force balance and scattering}

\paragraph{Balance on an element.} Let $T$ and $N$ be the tangential and normal components of the force that the part at larger $s$ exerts on the part at smaller $s$. The normal is the tangent turned counterclockwise by $\pi/2$. The excess liquid pressure is $-h$ and acts along this normal. Balance of tangential force, normal force and moment reads
\begin{equation}
T'=qN,\qquad N'=-qT+h,\qquad q'=-N .
\end{equation}
The first and third equations give $T'=-qq'$. Since $T\to-P$ at infinity, $T=-P-\frac12q^2$. The second equation becomes
\begin{equation}
q''+\tfrac12q^3+Pq+h=0,\qquad h'=\sin\phi .
\label{eq:balance}
\end{equation}
Take $|P|<2$ and write $P=2-4\kappa^2$, $k^2=1-\kappa^2$, with $k$ and $\kappa$ positive. The linearized equation $\phi''''+P\phi''+\phi=0$ has the exponents $\pm\kappa\pm ik$, so the tails of a localized fold decay exponentially. The shape of the fold is not needed below.

\paragraph{Shortening as a scattering coefficient.} For a complex parameter $\zeta$ consider the auxiliary linear system
\begin{equation}
\psi'=L\psi,\qquad L=\begin{pmatrix}-i\zeta&q/2\\-q/2&i\zeta\end{pmatrix}.
\label{eq:linear}
\end{equation}
Let $\psi_-$ be the solution that approaches $(1,0)^{T}e^{-i\zeta s}$ at $s\to-\infty$, and $\psi_+$ the one that approaches $(0,1)^{T}e^{i\zeta s}$ at $s\to+\infty$. Here the superscript $T$ denotes the transpose. Define $a(\zeta)=\det[\psi_-,\psi_+]$, a function to be distinguished from the length $a$. It is independent of $s$ because $L$ has zero trace. For smooth, exponentially decaying $q$ it is analytic in the upper half-plane and in a strip below the real axis, and it tends to 1 at infinity in the closed upper half-plane. For real $\zeta$,
\begin{equation}
\psi_-\to\begin{pmatrix}a\,e^{-i\zeta s}\\b\,e^{i\zeta s}\end{pmatrix}\quad(s\to+\infty),\qquad |a|^2+|b|^2=1,
\end{equation}
since $L$ is then anti-Hermitian.

Near $\zeta=0$, remove the rotation by setting
\begin{equation}
\psi_-=\begin{pmatrix}\cos\frac\phi2&\sin\frac\phi2\\-\sin\frac\phi2&\cos\frac\phi2\end{pmatrix}\chi .
\end{equation}
This gives $\chi_1'=-i\zeta(\cos\phi\,\chi_1+\sin\phi\,\chi_2)$, where $\chi_2$ is of order $\zeta$. After the free factor $e^{-i\zeta s}$ is split off, the first order in $\zeta$ is
\begin{equation}
a(\zeta)=1+i\zeta\int_{-\infty}^{\infty}(1-\cos\phi)\,ds+O(\zeta^2)=1+i\zeta\ell+O(\zeta^2).
\label{eq:slope}
\end{equation}

\paragraph{Equilibrium as a commutator.} Define the traceless matrix
\begin{equation}
M=\begin{pmatrix}A&B\\C&-A\end{pmatrix},\qquad A=16\zeta^3-(2q^2+4P)\zeta+\frac{\cos\phi}{\zeta},
\end{equation}
\begin{align}
B&=8iq\zeta^2-4q'\zeta+2ih-\frac{\sin\phi}{\zeta},\nonumber\\
C&=-8iq\zeta^2-4q'\zeta-2ih-\frac{\sin\phi}{\zeta}.
\end{align}
The equation $M'=LM-ML$ has the components $A'=\frac q2(B+C)$, $B'=-2i\zeta B-qA$ and $C'=2i\zeta C-qA$. The first holds identically. In the other two, the terms of order $\zeta$ require
\begin{equation}
-4q''=2q^3+4Pq+4h,
\end{equation}
which is \eqref{eq:balance}. The terms of order $\zeta^0$ require $h'=\sin\phi$, and all other orders cancel. Thus $M'=LM-ML$ holds at equilibrium, and $M\psi$ solves \eqref{eq:linear} whenever $\psi$ does.

At both ends $M\to m(\zeta)\,\mathrm{diag}(1,-1)$ with
\begin{equation}
m(\zeta)=\frac{16\zeta^4-4P\zeta^2+1}{\zeta}.
\end{equation}
Comparison of the asymptotic forms gives
\begin{equation}
M\psi_-=m\psi_-,\qquad M\psi_+=-m\psi_+ .
\label{eq:eigen}
\end{equation}
The zeros of $m$ are the four simple points $(\pm k\pm i\kappa)/2$, none of them real. For real $\zeta\ne0$, the lower component of the first relation at $s\to+\infty$ reads $-mb=mb$. Hence $b=0$ and $|a|=1$, and continuity includes $\zeta=0$.

\paragraph{Zeros of the coefficient.} At a zero of $a$ in the upper half-plane, $\psi_+$ is proportional to $\psi_-$, and \eqref{eq:eigen} forces $m=0$. The candidates are $\zeta_\pm=(\pm k+i\kappa)/2$. Each zero is simple. With $\Psi=[\psi_-,\psi_+]$, \eqref{eq:eigen} gives
\begin{equation}
M=\frac{m}{a}\,\Psi\,\mathrm{diag}(1,-1)\,\mathrm{adj}\,\Psi .
\end{equation}
If $\psi_+=c\,\psi_-$ and $\psi_-=(u_1,u_2)^{T}$, the off-diagonal entries of the matrix product are $-2cu_1^2$ and $2cu_2^2$, which do not both vanish. Since $M$ is finite and $m$ has a simple zero, $a$ cannot have a zero of higher order.

Because $q$ is real, $a(-\zeta^*)^*=a(\zeta)$, so $\zeta_+$ and $\zeta_-$ are zeros together or not at all. Divide $a$ by the product of $(\zeta-\zeta_j)/(\zeta-\zeta_j^*)$ over its zeros. The quotient is analytic without zeros in the upper half-plane, has modulus 1 on the real axis and tends to 1 at infinity. By the maximum principle for the logarithm of its modulus, it equals 1. Without zeros, $a=1$ and \eqref{eq:slope} gives $\ell=0$, the flat film. A fold has $\ell>0$, hence
\begin{equation}
a(\zeta)=\frac{(\zeta-\zeta_+)(\zeta-\zeta_-)}{(\zeta-\zeta_+^*)(\zeta-\zeta_-^*)} .
\end{equation}
With $|\zeta_\pm|^2=(k^2+\kappa^2)/4=1/4$, its slope at the origin is
\begin{equation}
a'(0)=\sum_{j=\pm}\frac{2i\,\mathrm{Im}\,\zeta_j}{|\zeta_j|^2}=8i\kappa .
\end{equation}
Equation \eqref{eq:slope} now gives $\ell=8\kappa$, and $P=2-4\kappa^2=2-\ell^2/16$ follows again.

\subsection{A range free of self-contact and a worked case}

The profile \eqref{eq:profile} satisfies $|g/f|\le\kappa/k$. Put $\kappa=\sin\beta$ with $0<\beta<\pi/2$. Then $|\phi|\le4\beta$, and for $\beta<\pi/8$ the slope angle stays below $\pi/2$ in magnitude. The horizontal coordinate then increases along the film, so no two points can touch. A sufficient condition for every phase $\theta$ is
\begin{equation}
\frac{\Delta}{a}<8\sin\frac{\pi}{8}.
\end{equation}
The right side is 3.06.

Take a model film of assumed stiffness $D$ = 10⁻⁹ J on a model liquid of assumed specific weight $K$ = 10⁴ N/m$^3$. The length unit is $a$ = 0.562 mm. For an end shortening of 1.5 mm, $\Delta/a$ = 2.67, which satisfies the condition above. The law gives $F$ = 4.92 mN/m, compared with the limit 6.32 mN/m at vanishing shortening. The force has fallen by 22.2 percent. These values belong to the model.

\subsection{What each route assumes}

Both routes assume an infinite, uniform, inextensible film without weight, a bending moment linear in curvature, hydrostatic liquid pressure, and a shape that varies along one direction. They also assume static equilibrium, flat ends with $\phi\to0$ on both sides, and no self-contact. Contact would add a force that is absent from \eqref{eq:shape} and \eqref{eq:balance}.

The first route further assumes that the loads derive from the energy \eqref{eq:energy}, and it identifies $F$ through the work done at the ends. It takes the fold to belong to the family \eqref{eq:profile}, for which it supplies the full shape. It does not show that other localized equilibria are absent.

The second route uses balances of force and moment and needs neither an energy nor an explicit shape. It assumes $|P|<2$ and uses the analytic properties of $a(\zeta)$ for smooth, exponentially decaying curvature. Under these premises it establishes the law for every localized equilibrium with nonzero shortening.